Bound-State Weight Missing from Lead-Injected Spectral Density

**Problem**

An infinite chain has hopping −t, with t > 0, and zero onsite energy except at site 0, where the energy is U = −2t. Electrons are independent. The half-chains to the left and right of site 0 are the leads L and R. Per spin, the spectral density injected by the leads at site 0 is

ρ_lead(E) = |G(E)|²(Γ_L + Γ_R)/(2π).

Here G is the retarded Green function at site 0, Σ is the self-energy of one lead, and Γ_L = Γ_R = −2 Im Σ.

(a) Estimate by scaling how much of the unit spectral weight at site 0 is absent from ∫ρ_lead dE.

(b) Find the absent weight exactly, and say when it is also absent charge.

(c) Let the chain be the finite-difference grid, of spacing a = 1 nm, for the lowest mode of an In2O3 ribbon 4 nm wide and 2 nm thick. The effective mass is roughly 0.2 electron masses. The temperature is 300 K, and the Fermi level lies 0.1 eV above the mode edge. Find the local density that a lead-only calculation omits.

**First estimate by scaling**

Dividing the Hamiltonian by t leaves one parameter, |U|/t, so the absent weight Z can depend on nothing else. For |U| ≫ t a state sits near energy U, below the band −2t ≤ E ≤ 2t. No lead wave has that energy, so the leads cannot inject into it.

At site 1 the Schrödinger equation is Eψ₁ = −tψ₀ − tψ₂. Setting E ≈ U and dropping ψ₂ gives

ψ₁/ψ₀ ≈ −t/U = t/|U|.

There are two such neighbours, so normalization gives

Z_est = 1/(1 + 2t²/U²).

At |U| = 2t this is 1/(1 + 1/2) = 0.67, which leaves 0.33 for the leads. The expansion parameter t/|U| = 1/2 is not small, so the estimate needs checking.

**Exact solution**

*Lead self-energy.* Let g be the Green function at the end site of a half-chain. Removing that site leaves an identical half-chain, so g = 1/(E − t²g). With Σ = t²g,

Σ = t²/(E − Σ), or Σ² − EΣ + t² = 0.

Inside the band the retarded root has Im Σ ≤ 0:

Σ = (E − is)/2, s = √(4t² − E²).

Outside the band, g must approach 1/E at large |E|, which selects the root of smaller magnitude. Below the band this is

Σ = (E + q)/2, q = √(E² − 4t²).

Each lead therefore has Γ = s inside the band and Γ = 0 below it.

*Injected weight.* Site 0 couples to two leads, so G = 1/(E − U − 2Σ). Inside the band 2Σ = E − is, and hence

G = 1/(is − U), |G|² = 1/(s² + U²),

ρ_lead = 2s/[2π(s² + U²)] = s/[π(s² + U²)].

Substitute E = 2t sin θ, so that s = 2t cos θ and dE = 2t cos θ dθ:

∫ρ_lead dE = (1/π)∫ 4t²cos²θ/(4t²cos²θ + U²) dθ, with −π/2 < θ < π/2.

Writing the numerator as (4t²cos²θ + U²) − U² gives

∫ρ_lead dE = 1 − (U²/π)∫ dθ/(U² + 4t²cos²θ).

Now put x = tan θ, so that cos²θ = 1/(1 + x²) and dθ = dx/(1 + x²). The remaining integral becomes

∫ dx/(U²x² + U² + 4t²) = π/[|U|√(U² + 4t²)], with −∞ < x < ∞.

Therefore

∫ρ_lead dE = 1 − Z, Z = |U|/√(U² + 4t²).

For |U| = 2t, Z = 2/√8 = 1/√2 = 0.707, and the leads supply 0.293.

*Where the weight is.* Below the band 2Σ = E + q, so

G = −1/(q + U).

For U < 0 there is a pole at q = |U|, that is, at E_b = −√(U² + 4t²) = −2.83t. Its residue is the inverse slope of 1/G = −q − U. Since dq/dE = E/q,

residue = −q/E_b = |U|/√(U² + 4t²) = Z.

The residue of G at a discrete level is the squared amplitude of that eigenstate at site 0. The absent weight is thus the bound state's impurity-site weight.

The wavefunction gives the same result. Put ψ_n = ψ₀λ^|n| with 0 < λ < 1. The equations away from site 0 and at site 0 are

E_b = −t(λ + 1/λ), E_b = U − 2tλ.

Equating them gives 1/λ − λ = |U|/t = 2, so λ = √2 − 1 = 0.414. The geometric sum gives ψ₀²(1 + λ²)/(1 − λ²) = 1, and therefore

ψ₀² = (1/λ − λ)/(1/λ + λ) = 2/(2√2) = 0.707.

The scattering states and this bound state together are complete, so the leads miss Zλ^(2|n|) at site n. That is 0.121 on each nearest neighbour. Summed over the chain, one whole state per spin is missing.

*From weight to charge.* In equilibrium the density at site 0 per spin is

n₀ = ∫ρ_lead(E)f(E) dE + Z f(E_b),

where f is the Fermi function. The missing charge is Z f(E_b), which is negligible if the bound state is empty.

Out of equilibrium, this coherent model does not fix the bound occupation. The bound state is an eigenstate, so any occupation of it is stationary. Suppose one electron starts on site 0 with both leads empty. Its amplitude to be found there later is

Z exp(−iE_bτ/ħ) + (band contribution),

where τ is the time. The band contribution is an integral over a continuum of phases and decays. The survival probability tends to Z² = 0.5, whereas a chain that starts empty stays empty. Identical leads thus permit different final occupations. In a 1201-site chain, the survival probability averaged from 100 to 200 ħ/t, before reflections return from the ends, is 0.5000.

*Numerical broadening.* Replacing E by E + iη changes the bookkeeping. First add η at site 0 alone. From 1/G* − 1/G = −2iη + 4i Im Σ,

i(G − G*) = |G|²(Γ_L + Γ_R + 2η).

The slope of E − U − 2Σ at the pole is 1/Z, so there 1/G ≈ (E − E_b)/Z + iη. The last term then integrates to

∫ (η/π)/{[(E − E_b)/Z]² + η²} dE = Z.

As η → 0 the lead part stays at 1 − Z, and the η term holds the bound state.

If η is also put in the leads, then 1/G ≈ (E − E_b + iη)/Z, and the site's η term integrates to Z². The leads now have a small Γ at the pole. Since d(2Σ)/dE = 1 − 1/Z,

Γ_L + Γ_R ≈ 2η(1/Z − 1).

This adds Z²(1/Z − 1) = Z(1 − Z) to the lead part, whose total becomes

(1 − Z) + Z(1 − Z) = 1 − Z² = 0.5.

With η = 0.001t, numerical integration gives lead parts of 0.293 and 0.500 for the two schemes. The second value requires an energy range that includes E_b and a grid that resolves a peak of half-width η. With broadened leads, an integral over the band alone still gives about 0.293, because the added part lies in the peak at E_b. When the range includes E_b, the value 0.293 requires unbroadened leads.

**Comparison of the two**

The estimate 0.67 is 6% below the exact 0.707. Two errors partly cancel. The exact inverse weight is

1/Z = 1 + 2λ² + 2(λ⁴ + λ⁶ + …) = 1 + 0.343 + 0.071 = 1.414,

whereas the estimate uses 1 + 0.5. It overstates the nearest-neighbour weight and omits the more distant sites.

With y = t²/U², the two results expand for strong attraction as

Z = 1 − 2y + 6y² − …, Z_est = 1 − 2y + 4y² − ….

They agree to first order in y. For weak attraction the exact weight tends to |U|/(2t), but the estimate tends to U²/(2t²), which has the wrong power. The bound state then spreads over many sites, and dropping ψ₂ is no longer justified.

**The ribbon**

The finite-difference form of −(ħ²/2m)d²/dx² has hopping

t = ħ²/(2ma²) = 0.19 eV,

and the mode edge corresponds to −2t. The impurity energy is −0.38 eV. The bound state lies (2.828 − 2)t = 0.16 eV below the edge, and so 0.26 eV below the Fermi level. At 300 K its probability of being empty is about 5 × 10⁻⁵.

With the potential held fixed, the occupations of site 0 per spin are

lead-injected: 0.0314

bound: 0.7071

total: 0.7385.

Diagonalizing the 1201-site chain and filling its levels with the same Fermi function also gives 0.7385. Four decimals are given only to compare the two calculations; the rough mass does not justify them for a real ribbon. The lead-only value is about 4% of the total.

One grid cell has area 1 nm × 4 nm. The omitted local density per spin is

0.7071/(4 nm²) = 0.18 nm⁻² = 1.8 × 10¹³ cm⁻².

For two filled spins it is 3.5 × 10¹³ cm⁻², against a lead-only density of 1.6 × 10¹² cm⁻². A Poisson solver given the lead-only density would therefore see far too little electron charge near the impurity.

Whether both spins fill depends on their repulsion. For the unrelaxed bound wavefunction, a Coulomb integral gives 0.16 eV with a rough relative permittivity of 9, and 0.35 eV with a permittivity of 4 to represent weaker screening. The first leaves the second electron's level only 0.003 eV below the mode edge, about 0.10 eV below the Fermi level. Solving the two-electron problem on the chain with the same interaction deepens this to 0.010 eV below the edge and spreads the pair, so site 0 holds 1.24 electrons rather than 2Z = 1.41, or about 3.1 × 10¹³ cm⁻². The second value exceeds the 0.16 eV binding: the unrelaxed level would lie 0.19 eV above the mode edge, so the second electron is not bound and only one spin's weight is missing. Both estimates neglect screening by the band electrons. Double occupation is therefore not assured. If U is already a self-consistent potential, the part of the repulsion it contains must not be added again.

**How far the model reaches**

The mass, permittivity and 2.9 eV gap are rough In2O3 values. The 4 nm width was chosen to separate the lowest mode from the others. The next transverse mode lies 0.35 eV higher for a parabolic band, and about 0.27 eV higher with the two-band nonparabolicity used below. Either is comparable with the impurity depth, so an impurity potential that varies across the width could mix the modes. In a wide film, a point impurity is not described by this chain.

The grid matters as well. A continuum square well 1 nm wide and 0.38 eV deep binds by 0.12 eV, not 0.16 eV, and holds a weight of 0.50 inside the well, not 0.71. The value 0.707 thus belongs to the lattice model with one grid point across the impurity. In the continuum well, too, the leads miss one whole bound state per spin.

A first-order two-band estimate, with nonparabolicity α = (1 − 0.2)²/(2.9 eV) = 0.22 eV⁻¹, raises the mass by a factor of 1.26 because of confinement. With U and a fixed, t falls to 0.15 eV, |U|/t rises to 2.5, and Z becomes 0.78. This α is crude, because the transition across the 2.9 eV gap of In2O3 is dipole-forbidden, and the result is sensitive to it: α = 0.5 eV⁻¹ would give a factor of 1.5 to 1.6 and Z of 0.83 to 0.85.

A field along the ribbon can lower one lead's band to the bound energy. The state then becomes a resonance that this lead can fill. The WKB widths in the output, about 10⁻¹⁰ eV at 0.1 MV/cm and 4 meV at 1 MV/cm, use the rough attempt rate B/(2πħ), where B is the binding energy below the mode edge. This rate is too low for a short-range well, for which the weak-field width has the prefactor 2B instead of B/(2π), about 13 times larger. The width is then of order 10⁻⁹ eV at 0.1 MV/cm, so an energy grid with meV spacing would almost certainly step over it. At 1 MV/cm it is some tens of meV, which such a grid can resolve, though the weak-field formula is crude for so thin a barrier. Inelastic scattering, absent here, can also exchange electrons with the bound state. Under bias, the occupation can therefore depend on both the tunnelling and the inelastic rates.

The remaining values are in the numerical output below.

Numbers as computed

```
MODEL, per spin
impurity energy U: -2.0000 t
bound energy: -2.8284 t
bound weight at impurity: 0.7071
lead-injected integral: 0.2929
sum of both: 1.0000
amplitude ratio per site: 0.4142
missing weight on one neighbour: 0.1213
broadening eta: 0.0010 t
eta on site only, lead part: 0.2928
eta on site only, eta part: 0.7072
eta also in leads, lead part: 0.4999
eta also in leads, eta part: 0.5001
long-time survival on impurity: 0.5000
EXAMPLE, rough In2O3 values
effective mass: 0.20 m0
grid spacing: 1.0 nm
ribbon width: 4.0 nm
ribbon thickness: 2.0 nm
temperature: 300 K
Fermi level above mode edge: 0.100 eV
hopping t: 0.1905 eV
impurity energy: -0.3810 eV
binding below mode edge: 0.1578 eV
bound level below Fermi level: 0.2578 eV
lead-only occupation per spin: 0.0314
bound occupation at site per spin: 0.7071
full occupation per spin: 0.7385
finite-chain occupation per spin: 0.7385
lead-only density, two spins: 1.572e+12 cm^-2
missing density, one spin: 1.768e+13 cm^-2
missing density, two spins: 3.535e+13 cm^-2
NEGLECTED EFFECTS
continuum well binding: 0.1173 eV
continuum weight inside well: 0.5030
relative permittivity: 9.0
repulsion, permittivity 9: 0.155 eV
repulsion, permittivity 4: 0.349 eV
next transverse mode spacing: 0.353 eV
next vertical mode spacing: 1.410 eV
rough band gap: 2.9 eV
nonparabolic mass factor: 1.26
thermal energy kT: 0.0259 eV
bound-state empty probability: 4.67e-05
WKB width at 0.1 MV/cm: 1.2e-10 eV
WKB width at 1 MV/cm: 3.7e-03 eV
```
